\section*{Threshold field and negative differential mobility in a two-valley GaAs model}

\section*{Question}

I am trying to build the Ridley--Watkins--Hilsum model for GaAs with an electron temperature $T_e$. Electrons sit in a light central valley or in four heavy satellite valleys an energy $\Delta$ higher. My inputs are round numbers of roughly the right size for GaAs:

\begin{itemize}
\item lattice temperature $T_L=300$ K and $\Delta=0.30$ eV;
\item masses $m_1=0.07$ (central) and $m_2=0.20$ (each satellite), in electron masses;
\item mobilities at $T_e=T_L$ of 8000 and 400 cm$^2$/(V\,s);
\item energy relaxation time $\tau=2$ ps.
\end{itemize}

I wrote $n_2/n_1=R\,e^{-\Delta/kT_e}$ and equated Joule heating to energy loss, but I am stuck on three points. First, I took the density-of-states mass of the whole satellite set, multiplied by four valleys, and got $R\approx77$. Is that right? Second, an electron that transfers gives up kinetic energy $\Delta$, so should $\Delta$ appear in the energy balance? Third, the balance is an implicit equation for $T_e$ at each field. How do I get from it to a threshold near 3 kV/cm and a negative slope of $v(F)$?

\section*{Answer}

Your $R$ is four times too large, transfer over $\Delta$ is not an extra energy sink in the steady state, and the implicit equation becomes explicit if you use $T_e$ instead of the field as the independent variable. I write $\theta=kT_e$ and $\theta_L=kT_L$. The charge $e$ is positive, and $F$ and $v$ are magnitudes, with $v$ along the electric force. The electrons are nondegenerate, the valleys parabolic and isotropic, and the field uniform.

\subsection*{Populations}

Let both valley sets have the occupation $e^{(\zeta-E)/\theta}$ with common $\theta$ and $\zeta$. A valley of mass $m$ with its bottom at $E_0$ has a density of states proportional to $m^{3/2}\sqrt{E-E_0}$, so it holds
\begin{equation}
n\propto m^{3/2}\int_{E_0}^{\infty}\!\sqrt{E-E_0}\;e^{-E/\theta}\,dE
=m^{3/2}e^{-E_0/\theta}\,\frac{\sqrt\pi}{2}\,\theta^{3/2}.
\end{equation}
For $N_2$ satellites the common factors cancel:
\begin{equation}
r\equiv\frac{n_2}{n_1}=R\,e^{-\Delta/\theta},\qquad
R=N_2\left(\frac{m_2}{m_1}\right)^{3/2}=4\left(\frac{0.20}{0.07}\right)^{3/2}=19.3 .
\end{equation}
The mass of the whole set is defined by $m_{\rm set}^{3/2}=N_2m_2^{3/2}$. It already contains the four valleys, and multiplying by four again gives your 77.

The common $\zeta$ is an approximation. Let the two occupations be $A_1e^{-E/\theta}$ and $A_2e^{-E/\theta}$, and let $N$ be the number of intervalley phonons of energy $\hbar\omega$ at temperature $T_L$. Balancing absorption from $E$ in the central valley to $E+\hbar\omega$ in a satellite against the reverse emission requires
\begin{equation}
A_1e^{-E/\theta}N=A_2e^{-(E+\hbar\omega)/\theta}(N+1)
\;\Rightarrow\;
\frac{A_2}{A_1}=e^{\hbar\omega/\theta-\hbar\omega/\theta_L},
\end{equation}
because $N/(N+1)=e^{-\hbar\omega/\theta_L}$. Upward transfer by emission gives the inverse ratio. Both conditions give $A_2=A_1$ at $T_e=T_L$. For hot electrons they conflict, and only the total rates can balance. Take an energy-independent intervalley coupling, so that each golden-rule rate is proportional to its phonon factor, the initial occupation and the two densities of states. Let $z$ be the energy above the satellite bottom and $I(a)=\int_0^\infty\sqrt{z(z+a)}\,e^{-z/\theta}dz$. The total upward rate is proportional to $A_1\left[Ne^{-(\Delta-\hbar\omega)/\theta}I(\Delta-\hbar\omega)+(N+1)e^{-(\Delta+\hbar\omega)/\theta}I(\Delta+\hbar\omega)\right]$. The total downward rate is proportional, with the same constant, to $A_2e^{-\Delta/\theta}\left[NI(\Delta+\hbar\omega)+(N+1)I(\Delta-\hbar\omega)\right]$. Equating the two fixes $A_2/A_1$, which multiplies $r$. With $\hbar\omega=30$ meV, evaluating these integrals numerically multiplies $r$ by 0.89 at threshold and moves the threshold field found below from 3.33 to 3.40 kV/cm. I neglect this correction from here on.

\subsection*{Mobility}

To first order in the field, with momentum relaxation time $\tau_m(E)$, the Maxwell distribution $f_0$ changes by
\begin{equation}
f_1=-eF\tau_m v_x\frac{\partial f_0}{\partial E}=\frac{eF\tau_m v_x}{\theta}f_0 .
\end{equation}
The angular average of $v_x^2$ is $2E/(3m)$, with $E$ measured from the valley bottom, so the drift velocity in one valley is
\begin{equation}
\frac{eF}{\theta}\langle\tau_m v_x^2\rangle=\frac{2eF}{3m\theta}\langle E\tau_m\rangle .
\end{equation}
I close the model with an energy-independent mean free path $l$, so $\tau_m=l\sqrt{m/(2E)}$. Since
\begin{equation}
\langle\sqrt E\rangle=\sqrt\theta\,\frac{\int_0^\infty x e^{-x}dx}{\int_0^\infty\sqrt x\,e^{-x}dx}=2\sqrt{\frac{\theta}{\pi}},
\end{equation}
the central mobility is
\begin{equation}
\mu_1=\frac{2e}{3m_1\theta}\,l\sqrt{\frac{m_1}{2}}\;2\sqrt{\frac{\theta}{\pi}}
=\frac{4el}{3\sqrt{2\pi m_1\theta}}\propto\theta^{-1/2}.
\end{equation}
This is a modelling choice, not a derivation of polar-optical scattering in GaAs. I therefore keep a general exponent, $\mu_1\propto\theta^{-p}$ with $0\le p\le1$, and use $p=1/2$ for numbers. The satellites follow the same law with $\mu_2=b\mu_1$, where $b=400/8000=0.05$. Averaging over all electrons gives
\begin{equation}
\mu(\theta)=\frac{n_1\mu_1+n_2\mu_2}{n_1+n_2}=\mu_1(\theta)\,\frac{1+br}{1+r},\qquad v=\mu F .
\end{equation}

\subsection*{Where $\Delta$ goes in the energy balance}

Let $x$ be the satellite fraction, which equals $r/(1+r)$ in steady state. Neglecting drift energy, the energy per electron is $\frac32\theta+\Delta x$, and
\begin{equation}
\frac{d}{dt}\left(\tfrac32\theta+\Delta x\right)=eFv-\frac{3(\theta-\theta_L)}{2\tau}.
\end{equation}
The last term defines $\tau$, taken constant. It represents all energy passed to the lattice, including that carried by intervalley phonons. During a transient $\Delta\,dx/dt$ matters. In steady state as many electrons return as leave, so $dx/dt=0$ and
\begin{equation}
e\mu F^2=\frac{3(\theta-\theta_L)}{2\tau}.
\label{balance}
\end{equation}
Here $\Delta$ acts only through $r$ inside $\mu$. That depends on how the loss term is closed. If instead the total energy $\frac32\theta+\Delta x$ is taken to relax to its equilibrium value with a constant time, $\Delta$ enters the loss term, and the same 2 ps puts the threshold near 6.4 kV/cm rather than the 3.3 kV/cm found below. A quoted $\tau$ must be used with the definition it belongs to.

\subsection*{The slope of $v(F)$}

Solve \eqref{balance} for $F^2$ and use $v^2=\mu^2F^2$:
\begin{equation}
F^2=\frac{3(\theta-\theta_L)}{2e\tau\,\mu(\theta)},\qquad
v^2=\frac{3(\theta-\theta_L)\,\mu(\theta)}{2e\tau}.
\label{param}
\end{equation}
Choosing $\theta$ now gives both $F$ and $v$ without iteration. For the slope we need $d\ln\mu/d\theta$. From $dr/d\theta=r\Delta/\theta^2$,
\begin{align}
\frac{d\ln\mu}{d\theta}
&=-\frac p\theta+\frac{\Delta}{\theta^2}\left[\frac{br}{1+br}-\frac{r}{1+r}\right]\nonumber\\
&=-\frac p\theta+\frac{\Delta}{\theta^2}\,\frac{r\,[\,b(1+r)-(1+br)\,]}{(1+r)(1+br)}
=-\frac p\theta-\frac{\Delta}{\theta^2}\,g,
\end{align}
where
\begin{equation}
g=\frac{(1-b)r}{(1+r)(1+br)} .
\end{equation}
Define the dimensionless rate of mobility loss
\begin{equation}
q=-(\theta-\theta_L)\frac{d\ln\mu}{d\theta}
=(\theta-\theta_L)\left[\frac p\theta+\frac{\Delta}{\theta^2}g\right].
\label{q}
\end{equation}
Half the logarithmic derivatives of the two expressions in \eqref{param} are
\begin{equation}
\frac{d\ln F}{d\theta}=\frac{1+q}{2(\theta-\theta_L)},\qquad
\frac{d\ln v}{d\theta}=\frac{1-q}{2(\theta-\theta_L)} .
\end{equation}
Dividing the second by the first and multiplying by $v/F=\mu$ gives
\begin{equation}
\frac{dv}{dF}=\mu\,\frac{1-q}{1+q}.
\label{slope}
\end{equation}
For $b\le1$ we have $q\ge0$, so $F$ rises steadily with $\theta$ and each field has one temperature and one velocity. At low field $q\to0$ and the slope is the ohmic mobility. The differential mobility is negative where $q>1$, and the threshold is the first crossing of $q=1$.

\subsection*{Numbers}

Solving $q=1$ numerically gives $\theta=76.46$ meV, or $T_e\approx887$ K. To check this by hand, take $\theta_L=25.85$ meV:
\begin{align}
r&=19.318\,e^{-300/76.46}=0.382,\\
g&=\frac{0.95\times0.382}{1.382\times1.0191}=0.258,\\
q&=0.05061\left[\frac{0.5}{0.07646}+\frac{0.30}{0.07646^2}\,0.258\right]
\approx0.33+0.67=1.00 ,
\end{align}
with energies in eV in the last line. Heating within the valleys supplies a third of $q$, and transfer supplies the rest. The satellites hold 28\% of the electrons. Then
\begin{align}
\mu&=8000\sqrt{\frac{25.85}{76.46}}\;\frac{1.0191}{1.382}\approx3430\ \mathrm{cm^2/(V\,s)},\\
F_{\rm th}&=\sqrt{\frac{1.5\times0.05061\ \mathrm V}{(2\times10^{-12}\ \mathrm s)(0.3430\ \mathrm{m^2/(V\,s)})}}
\approx3.33\times10^5\ \mathrm{V/m}=3.33\ \mathrm{kV/cm},\\
v_{\rm th}&=\mu F_{\rm th}\approx1.14\times10^7\ \mathrm{cm/s}.
\end{align}
The central-valley drift energy is 4.8 meV, against a mean thermal energy of 115 meV, so neglecting it was reasonable. The first-order change of the distribution is a rougher approximation. For electrons moving along the force, $f_1/f_0=eFl/\theta$. With $l=153$ nm, from the cold central mobility, this is 0.66 at threshold and about 1 at 10 kV/cm, so the threshold values are approximate and the high-field values below are only indicative. The numerical check also solves \eqref{balance} at fixed field and maximizes $v$ directly, which gives the same threshold.

\begin{center}
\begin{tabular}{cccc}
$F$ (kV/cm) & $T_e$ (K) & satellites (\%) & $v$ ($10^7$ cm/s)\\
\hline
1 & 406 & 0.4 & 0.69\\
2 & 622 & 6.7 & 1.04\\
3 & 828 & 22 & 1.14\\
5 & 1152 & 48 & 1.10\\
7 & 1426 & 63 & 1.04\\
10 & 1808 & 74 & 0.97
\end{tabular}
\end{center}

The slope is most negative near 5.2 kV/cm, where $q=1.37$ and $dv/dF\approx-330$ cm$^2$/(V\,s). The model curve turns upward again near 24 kV/cm, but at $T_e\approx3600$ K. I would not trust two parabolic valley sets there. For real GaAs they are already rough at threshold. Adding three X valleys (about 0.48 eV up, mass about 0.41 each, satellite mobility) puts about a fifth as many electrons in X as in the four satellites and lowers the threshold to about 3.0 kV/cm. A nonparabolic central density of states ($\alpha\approx0.6$ eV$^{-1}$) raises it to about 3.6 kV/cm.

\subsection*{What causes the negative slope}

Remove the satellites by setting $r=0$. Then $q=p(\theta-\theta_L)/\theta<1$, and the velocity keeps rising. At 10 kV/cm it would be $2.25\times10^7$ cm/s instead of $0.97\times10^7$. Keeping the satellites but giving them the central mobility ($b=1$) makes $g=0$ and leads to the same $q$. Within this model, as long as $b\le1$, the negative slope therefore needs transfer into valleys of lower mobility.

The gap must also be large enough. Write
\begin{equation}
\frac{1-b}{g}=\frac1r+1+b+br=(1+\sqrt b)^2+\left(\frac1{\sqrt r}-\sqrt{br}\right)^2 ,
\end{equation}
so $g\le(1-b)/(1+\sqrt b)^2=(1-\sqrt b)/(1+\sqrt b)$. Also, $(\theta-2\theta_L)^2\ge0$ gives $(\theta-\theta_L)/\theta^2\le1/(4\theta_L)$. The first term of $q$ is at most $p$, so $q>1$ requires
\begin{equation}
\Delta>4(1-p)\,kT_L\,\frac{1+\sqrt b}{1-\sqrt b}.
\end{equation}
For your inputs the right side is 81 meV. This is necessary but not sufficient: with $R=19.3$, a numerical scan finds that the negative slope first appears at a gap of about 121 meV.

\subsection*{How much of the 3 kV/cm is a prediction?}

Equation \eqref{q} contains neither $\tau$ nor the overall size of the mobility, so these do not affect the threshold temperature. They do set the field: by \eqref{param}, $F_{\rm th}\propto[\tau\mu_1(T_L)]^{-1/2}$. Taking $\tau=1$ ps gives 4.70 kV/cm, and 3 ps gives 2.72 kV/cm. The model gives a threshold near 3 kV/cm for a relaxation time of a few picoseconds, but it does not predict that time. The 2 ps is best read as a fitting value: polar-optical phonon loss from a Maxwell distribution in the central valley of GaAs corresponds to roughly 0.4 ps near $T_L$ and 0.7 ps at 887 K, and a constant 0.7 ps would give 5.6 kV/cm.

The other choices matter too. A temperature-independent mobility ($p=0$) gives 3.69 kV/cm and weakens the most negative slope to about $-95$ cm$^2$/(V\,s). Between $p=0$ and $p=1/2$ the threshold field thus changes far less, in proportion, than the size of the negative mobility. Your $R\approx77$ would have given 2.38 kV/cm.

The negative slope is several times weaker than in GaAs, where it is roughly $-2400$ cm$^2$/(V\,s). The peak velocity is also low: measured values for GaAs are roughly $2\times10^7$ cm/s. Changing the value of a constant $\tau$ cannot repair this while keeping the threshold field, because $v_{\rm th}/F_{\rm th}=\mu(\theta_{\rm th})$ does not depend on $\tau$. A fit to both needs $\mu(\theta_{\rm th})$ near 6000 cm$^2$/(V\,s), so some other ingredient must change; the exponent alone does not suffice, since $p=0$ gives only about 4200. Examples are the size or temperature law of the mobility, the valley parameters, a $\tau$ that depends on $T_e$ (which shifts $\theta_{\rm th}$), or the assumption of one shared temperature.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Lattice temperature: 300 K
Lattice thermal energy: 25.85 meV
Central mass: 0.07 electron masses
Satellite mass, each: 0.20 electron masses
Number of satellite valleys: 4
Valley separation: 0.30 eV
Cold central mobility: 8000 cm^2/(V s)
Cold satellite mobility: 400 cm^2/(V s)
Mobility ratio b: 0.05; exponent p: 0.5
Energy relaxation time: 2.0 ps
Density-of-states ratio R: 19.318
Central mean free path: 152.6 nm
Threshold field: 3.326 kV/cm
Threshold from direct maximum: 3.326 kV/cm
Threshold thermal energy: 76.46 meV
Threshold electron temperature: 887.3 K
Threshold population ratio r: 0.3819
Threshold satellite fraction: 27.64 %
Threshold mean mobility: 3430.5 cm^2/(V s)
Peak velocity: 1.1411 x 10^7 cm/s
Central drift energy at threshold: 4.76 meV
Mean thermal energy at threshold: 114.69 meV
Steepest negative slope at: 5.167 kV/cm
Electron temperature there: 1176.0 K
Index q there: 1.3703
Most negative mobility: -331.3 cm^2/(V s)
Model velocity minimum at: 23.76 kV/cm
Minimum velocity: 0.8983 x 10^7 cm/s
Electron temperature at minimum: 3603 K
F (kV/cm), Te (K), satellites (%), v (10^7 cm/s):
1, 406.0, 0.36, 0.6853
2, 622.0, 6.69, 1.0406
3, 828.0, 22.38, 1.1375
5, 1152.0, 48.47, 1.1013
7, 1425.5, 62.69, 1.0391
10, 1807.7, 73.79, 0.9744
No satellites, v at 10 kV/cm: 2.2523 x 10^7 cm/s
Threshold for tau=1 ps: 4.704 kV/cm
Threshold for tau=3 ps: 2.716 kV/cm
Threshold for p=0: 3.688 kV/cm
Most negative mobility, p=0: -95.4 cm^2/(V s)
Double-counted R: 77.27
Double-counted threshold: 2.380 kV/cm
Necessary gap bound: 81.5 meV
Smallest gap with NDM for this R: 121.0 meV
Intervalley phonon energy: 30 meV
Population correction at threshold: 0.8907
Phonon-corrected threshold: 3.397 kV/cm
\end{verbatim}
